# Gap and Hartree Screening in Biased Bilayer Graphene: verification in Python

```python
"""Biased AB bilayer graphene: Mexican-hat bands and Hartree layer screening.

Result under test (U = layer energy difference, g1 = interlayer hopping,
p = hbar*v*k, M^2 = U^2 + g1^2):
  ring radius  p0 = (U/2) sqrt((U^2 + 2 g1^2)/M^2),   gap = U g1 / M
  neutral layer imbalance n2 - n1, with S0 = U/2 + sqrt(g1^2 + U^2/4):
    (2/(pi (hbar v)^2)) [U^2 S0^2/(4 M^2) + g1^2 U (U^2+2 g1^2) L/(8 M^3)],
    L = ln((S0+M)/(S0-M))
  self-consistency  U + e^2 d (n2-n1)/(2 eps0 epsr) = e d D/(eps0 epsr)
Layer 1 is at +U/2, layer 2 at -U/2.  Internal units: eV, nm, V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# ---- inputs (rough typical values) ----
VELOCITY = 1.0e6          # m/s
G1 = 0.38                 # eV
SPACING = 0.335           # nm
LATTICE = 0.246           # nm
EPS_R = 2.0               # background constant between the layers
D_FIELD = 1.0             # D/eps0 in V/nm (1 V/nm = 10 MV/cm)
HV = const.hbar * VELOCITY / const.e * 1e9       # eV nm
E2_EPS0 = const.e / const.epsilon_0 * 1e9        # e^2/eps0 in eV nm
G0 = 2 * HV / (np.sqrt(3) * LATTICE)             # in-layer hopping, eV


def hamiltonian(q, U, r3=0.0, r4=0.0, dimer=0.0):
    """Four-band matrix; q = in-layer A-B element (eV), r3=g3/g0, r4=g4/g0."""
    q = np.asarray(q, dtype=complex)
    h = np.zeros(q.shape + (4, 4), dtype=complex)
    h[..., 0, 1] = h[..., 2, 3] = q
    h[..., 0, 2] = h[..., 1, 3] = -r4 * q
    h[..., 0, 3] = r3 * q.conj()
    h[..., 1, 2] = G1
    h = h + np.swapaxes(h.conj(), -1, -2)
    for site, energy in enumerate((U/2, U/2 + dimer, -U/2 + dimer, -U/2)):
        h[..., site, site] = energy
    return h


def bands_and_layers(q, U, **extra):
    """Energies and, for each band, the weights on layer 1 and on layer 2."""
    energy, vec = np.linalg.eigh(hamiltonian(q, U, **extra))
    w = np.abs(vec)**2
    return energy, w[..., 0, :] + w[..., 1, :], w[..., 2, :] + w[..., 3, :]


def hat_radius(U):
    return U / 2 * np.sqrt((U**2 + 2 * G1**2) / (U**2 + G1**2))


def gap(U):
    return U * G1 / np.sqrt(U**2 + G1**2)


def positive_sum(p, U):
    """Sum of the two positive band energies."""
    root = np.sqrt((p**2 - U**2/4)**2 + G1**2 * U**2 / 4)
    return np.sqrt(G1**2 + U**2/2 + 2*p**2 + 2*root)


def edge_terms(U, g):
    s0 = U/2 + np.sqrt(g**2 + U**2/4)
    m = np.sqrt(U**2 + g**2)
    # (s0-m) = U g^2/(s0 (s0+m)) avoids cancellation at small U
    return s0, m, np.log((s0 + m)**2 * s0 / (U * g**2))


def integrated_sum(U):
    """U-dependent part of the integral of positive_sum over p^2."""
    s0, m, log = edge_terms(U, G1)
    return -s0**3/6 + U*s0**2/4 + G1**2 * U**2 * log / (8*m)


def imbalance(U, g=G1):
    """Closed form of n2 - n1 in nm^-2."""
    s0, m, log = edge_terms(U, g)
    bracket = (U*s0/(2*m))**2 + g**2 * U * (U**2 + 2*g**2) * log / (8*m**3)
    return 2 * bracket / (np.pi * HV**2)


# ---- radial quadrature over the whole Dirac cone (spin x valley = 4) ----
node, weight = np.polynomial.legendre.leggauss(200)
s_var = (node + 1) / 2
P_GRID = 0.2 * s_var / (1 - s_var)
P_MEASURE = 4*P_GRID * (weight/2) * 0.2/(1 - s_var)**2 / (2*np.pi*HV**2)


def layer_excess(U):
    """Excess electron densities n1, n2 from eigenvectors, T = 0."""
    _, w1, w2 = bands_and_layers(P_GRID, U)
    return (P_MEASURE @ (w1[:, :2].sum(1) - 1),
            P_MEASURE @ (w2[:, :2].sum(1) - 1))


def imbalance_thermal(U, kT):
    energy, w1, w2 = bands_and_layers(P_GRID, U)
    return P_MEASURE @ (expit(-energy/kT) * (w2 - w1)).sum(1)


def imbalance_inside(U, p_max):
    """Part of n2 - n1 that comes from p < p_max."""
    p = p_max * s_var
    _, w1, w2 = bands_and_layers(p, U)
    dens = (w2 - w1)[:, :2].sum(1)
    return (weight/2*p_max) @ (4*p*dens) / (2*np.pi*HV**2)


def coupling(eps_r):
    return E2_EPS0 * SPACING / (2 * eps_r)


def solve_bias(D, eps_r, density=imbalance):
    u_ext = D * SPACING / eps_r
    return brentq(lambda u: u + coupling(eps_r)*density(u) - u_ext,
                  1e-9, u_ext, xtol=1e-13)


# ---- tests: bands, hat, gap ----
rng = np.random.default_rng(1)
for U in (0.02, 0.1, 0.4, 1.5):
    for p in rng.uniform(0, 2, 5):
        q = p * np.exp(1j * rng.uniform(0, 2*np.pi))
        numeric = np.linalg.eigvalsh(hamiltonian(q, U))
        root = np.sqrt(G1**4/4 + p**2 * (G1**2 + U**2))
        mid = G1**2/2 + U**2/4 + p**2
        assert np.allclose(numeric[2:]**2, [mid - root, mid + root], atol=1e-10)
        assert abs(numeric[2:].sum() - positive_sum(p, U)) < 1e-10
        # Hellmann-Feynman link between layer weights and the energy sum
        _, w1, w2 = bands_and_layers(q, U)
        slope_s = (positive_sum(p, U+1e-5) - positive_sum(p, U-1e-5)) / 2e-5
        assert abs((w2 - w1)[:2].sum() - 2*slope_s) < 1e-6
    found = minimize_scalar(
        lambda p: np.linalg.eigvalsh(hamiltonian(p, U))[2],
        bounds=(0, 2*U), method="bounded", options={"xatol": 1e-10})
    assert abs(found.x / hat_radius(U) - 1) < 1e-4
    assert abs(2*found.fun / gap(U) - 1) < 1e-8
    centre = np.linalg.eigvalsh(hamiltonian(0.0, U))
    assert np.min(np.abs(centre - U/2)) < 1e-12

# ---- tests: layer charge ----
worst = 0.0
for U in (0.01, 0.05, 0.1, 0.3, 1.0):
    n1, n2 = layer_excess(U)
    worst = max(worst, abs((n2 - n1) / imbalance(U) - 1))
assert worst < 1e-5
ua, ub, p_cut = 0.1, 0.3, 40.0
diff = sum(quad(lambda p: 2*p*(positive_sum(p, ub) - positive_sum(p, ua)),
                lo, hi, limit=400, epsabs=1e-11, epsrel=1e-9)[0]
           for lo, hi in ((0, 0.3), (0.3, 2), (2, p_cut)))
diff += (ub**2 - ua**2) * G1**2 / (8*p_cut)      # asymptotic tail
assert abs(diff / (integrated_sum(ub) - integrated_sum(ua)) - 1) < 1e-5
small = 1e-3 * G1
scaled = imbalance(small) * 2*np.pi*HV**2 / (G1*small)
assert abs(scaled - np.log(4*G1/small) - 2*small/G1) < 3e-5
assert abs(imbalance(0.5, 1e-3) * 2*np.pi*HV**2 / 0.25 - 1) < 1e-3
assert np.all(np.diff(imbalance(np.geomspace(1e-5, 5, 400))) > 0)

# ---- worked example ----
C = coupling(EPS_R)
U_EXT = D_FIELD * SPACING / EPS_R
U_SC = solve_bias(D_FIELD, EPS_R)
n1, n2 = layer_excess(U_SC)
# explicit superposition of the fields of four charged sheets
sheets = [(-50.0, -D_FIELD), (0.0, -n1*E2_EPS0),
          (SPACING, -n2*E2_EPS0), (50.0, D_FIELD)]
field = sum(sig*np.sign(SPACING/2 - z) for z, sig in sheets) / (2*EPS_R)
assert abs(-field*SPACING - U_SC) < 1e-6
slope = C * (imbalance(U_SC+1e-5) - imbalance(U_SC-1e-5)) / 2e-5
iterates = [U_EXT]
for _ in range(60):
    iterates.append(U_EXT - C*imbalance(iterates[-1]))
assert slope < 1 and abs(iterates[-1] - U_SC) < 1e-6
half_lambda = C * G1 / (2*np.pi*HV**2)
U_LOG = brentq(lambda u: u*(1 + half_lambda*np.log(4*G1/u)) - U_EXT,
               1e-9, U_EXT)
p0 = hat_radius(U_SC)
depth = (U_SC - gap(U_SC)) / 2

print("INPUTS (rough typical values)")
print(f"velocity v = {VELOCITY:.2e} m/s ; hbar v = {HV:.4f} eV nm")
print(f"gamma1 = {G1:.2f} eV ; gamma0 from v = {G0:.3f} eV")
print(f"layer spacing d = {SPACING:.3f} nm ; lattice a = {LATTICE:.3f} nm")
print(f"eps_r = {EPS_R:.1f} ; D/eps0 = {10*D_FIELD:.1f} MV/cm")
print("SELF-CONSISTENT RESULT")
print(f"e^2/eps0 = {E2_EPS0:.3f} eV nm ; e^2 d/(2 eps0 eps_r) = {C:.4f} eV nm^2")
print(f"unscreened U_ext = {1e3*U_EXT:.2f} meV")
print("iterates of U (meV):", " ".join(f"{1e3*u:.2f}" for u in iterates[:7]))
print(f"iteration slope C d(n2-n1)/dU = {slope:.3f}")
print(f"screened U = {1e3*U_SC:.2f} meV ; U/U_ext = {U_SC/U_EXT:.4f}")
print(f"n2-n1 = {100*imbalance(U_SC):.3f} e12 cm^-2")
print(f"gap: screened {1e3*gap(U_SC):.2f} meV, "
      f"unscreened {1e3*gap(U_EXT):.2f} meV")
print(f"ring: p0 = {1e3*p0:.2f} meV, k0 = {p0/HV:.4f} nm^-1")
print(f"hat depth (U-gap)/2 = {1e3*depth:.3f} meV")
print(f"log coefficient = {half_lambda:.4f} ; "
      f"leading-log U = {1e3*U_LOG:.2f} meV")
print(f"share of n2-n1 from p<p0: {imbalance_inside(U_SC, p0)/imbalance(U_SC):.3f}"
      f" ; from p<gamma1: {imbalance_inside(U_SC, G1)/imbalance(U_SC):.3f}")
print(f"closed form vs eigenvectors, worst relative error = {worst:.1e}")

print("DEPENDENCE ON FIELD (eps_r as above)")
ratios = []
for D in (0.1, 0.3, 1.0, 2.0):
    u = solve_bias(D, EPS_R)
    ratios.append(u * EPS_R / (D*SPACING))
    print(f"D/eps0 = {10*D:4.1f} MV/cm: U = {1e3*u:7.2f} meV, "
          f"U/U_ext = {ratios[-1]:.3f}, gap = {1e3*gap(u):7.2f} meV")
assert np.all(np.diff(ratios) > 0)
print("DEPENDENCE ON eps_r (D as in the example)")
for eps in (1.0, 2.0, 3.0):
    u = solve_bias(D_FIELD, eps)
    print(f"eps_r = {eps:.1f}: U_ext = {1e3*D_FIELD*SPACING/eps:.2f} meV, "
          f"U = {1e3*u:.2f} meV, gap = {1e3*gap(u):.2f} meV")


# ---- neglected effects: full lattice, skew hoppings ----
def imbalance_lattice(U, mesh, **extra):
    """n2 - n1 from a uniform mesh over the whole Brillouin zone."""
    a, b = np.meshgrid(np.arange(mesh)/mesh, np.arange(mesh)/mesh)
    f = 1 + np.exp(2j*np.pi*a) + np.exp(2j*np.pi*b)
    f = (f * np.exp(-2j*np.pi*(a + b)/3)).ravel()
    _, w1, w2 = bands_and_layers(-G0*f, U, **extra)
    cell = np.sqrt(3)/2 * LATTICE**2
    return 2 * (w2 - w1)[:, :2].sum(1).mean() / cell


def solve_lattice(**extra):
    """Quasi-Newton solution with the slope of the Dirac-cone model."""
    u = U_SC
    for _ in range(9):
        step = (u + C*imbalance_lattice(u, 300, **extra) - U_EXT) / (1 + slope)
        u -= step
        if abs(step) < 3e-6:
            break
    assert abs(step) < 3e-6
    return u


SKEW = dict(r3=0.12, r4=0.045, dimer=0.02)
mesh_shift = []
for extra in ({}, SKEW):
    fine = imbalance_lattice(U_SC, 300, **extra)
    mesh_shift.append(abs(imbalance_lattice(U_SC, 240, **extra)/fine - 1))
assert max(mesh_shift) < 5e-3
u_lat = solve_lattice()
u_skew = solve_lattice(**SKEW)
radius, angle = np.meshgrid(np.linspace(0, 0.3, 301),
                            np.linspace(0, 2*np.pi/3, 25), indexing="ij")
e_skew = np.linalg.eigvalsh(hamiltonian(radius*np.exp(1j*angle), u_skew, **SKEW))
gap_skew = e_skew[..., 2].min() - e_skew[..., 1].max()
assert gap_skew > 0                       # filled-band counting stays valid
ring_edge = e_skew[..., 2].min(axis=0)

# ---- neglected effects: temperature, doping, gate dielectric ----
TEMP = 300.0
kT = const.k * TEMP / const.e
assert abs(imbalance_thermal(U_SC, 1e-4) / imbalance(U_SC) - 1) < 1e-5
u_hot = solve_bias(D_FIELD, EPS_R, lambda u: imbalance_thermal(u, kT))
e_hot, _, _ = bands_and_layers(P_GRID, u_hot)
n_thermal = P_MEASURE @ expit(-e_hot[:, 2:]/kT).sum(1)
DOPING = 1e-3                             # nm^-2, i.e. 1e11 cm^-2
EPS_GATE, BREAKDOWN = 3.3, 8.0            # hBN, rough; MV/cm

print("NEGLECTED EFFECTS")
print(f"mesh 240->300 shift of n2-n1: minimal {100*mesh_shift[0]:.4f} %, "
      f"skew {100*mesh_shift[1]:.4f} %")
print(f"full lattice, minimal hoppings: U = {1e3*u_lat:.2f} meV, "
      f"gap = {1e3*gap(u_lat):.2f} meV")
print(f"skew inputs: g3/g0 = {SKEW['r3']}, g4/g0 = {SKEW['r4']}, "
      f"dimer energy = {1e3*SKEW['dimer']:.0f} meV")
print(f"full lattice with skew terms: U = {1e3*u_skew:.2f} meV, "
      f"gap = {1e3*gap_skew:.2f} meV")
print(f"conduction-edge variation around ring = {1e3*np.ptp(ring_edge):.2f} meV")
print(f"T = {TEMP:.0f} K: kT = {1e3*kT:.2f} meV, U = {1e3*u_hot:.2f} meV, "
      f"gap = {1e3*gap(u_hot):.2f} meV")
print(f"thermal electron density at {TEMP:.0f} K = {100*n_thermal:.3f} e12 cm^-2")
print(f"doping {100*DOPING:.1f} e12 cm^-2, mean D of both sides fixed, shifts U by at most "
      f"{1e3*C*DOPING:.2f} meV")
print(f"field in hBN gate (eps {EPS_GATE}) = {10*D_FIELD/EPS_GATE:.2f} MV/cm ; "
      f"rough breakdown {BREAKDOWN:.0f} MV/cm")
assert 10*D_FIELD/EPS_GATE < BREAKDOWN
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough typical values)
velocity v = 1.00e+06 m/s ; hbar v = 0.6582 eV nm
gamma1 = 0.38 eV ; gamma0 from v = 3.090 eV
layer spacing d = 0.335 nm ; lattice a = 0.246 nm
eps_r = 2.0 ; D/eps0 = 10.0 MV/cm
SELF-CONSISTENT RESULT
e^2/eps0 = 18.095 eV nm ; e^2 d/(2 eps0 eps_r) = 1.5155 eV nm^2
unscreened U_ext = 167.50 meV
iterates of U (meV): 167.50 65.76 119.75 90.54 106.03 97.75 102.16
iteration slope C d(n2-n1)/dU = 0.533
screened U = 100.62 meV ; U/U_ext = 0.6007
n2-n1 = 4.413 e12 cm^-2
gap: screened 97.27 meV, unscreened 153.27 meV
ring: p0 = 69.98 meV, k0 = 0.1063 nm^-1
hat depth (U-gap)/2 = 1.676 meV
log coefficient = 0.2116 ; leading-log U = 107.32 meV
share of n2-n1 from p<p0: 0.089 ; from p<gamma1: 0.691
closed form vs eigenvectors, worst relative error = 2.1e-06
DEPENDENCE ON FIELD (eps_r as above)
D/eps0 =  1.0 MV/cm: U =    7.90 meV, U/U_ext = 0.471, gap =    7.89 meV
D/eps0 =  3.0 MV/cm: U =   26.70 meV, U/U_ext = 0.531, gap =   26.63 meV
D/eps0 = 10.0 MV/cm: U =  100.62 meV, U/U_ext = 0.601, gap =   97.27 meV
D/eps0 = 20.0 MV/cm: U =  210.72 meV, U/U_ext = 0.629, gap =  184.28 meV
DEPENDENCE ON eps_r (D as in the example)
eps_r = 1.0: U_ext = 335.00 meV, U = 149.82 meV, gap = 139.38 meV
eps_r = 2.0: U_ext = 167.50 meV, U = 100.62 meV, gap = 97.27 meV
eps_r = 3.0: U_ext = 111.67 meV, U = 75.99 meV, gap = 74.52 meV
NEGLECTED EFFECTS
mesh 240->300 shift of n2-n1: minimal 0.0031 %, skew 0.0247 %
full lattice, minimal hoppings: U = 100.55 meV, gap = 97.20 meV
skew inputs: g3/g0 = 0.12, g4/g0 = 0.045, dimer energy = 20 meV
full lattice with skew terms: U = 95.94 meV, gap = 86.75 meV
conduction-edge variation around ring = 1.24 meV
T = 300 K: kT = 25.85 meV, U = 103.72 meV, gap = 100.06 meV
thermal electron density at 300 K = 0.288 e12 cm^-2
doping 0.1 e12 cm^-2, mean D of both sides fixed, shifts U by at most 1.52 meV
field in hBN gate (eps 3.3) = 3.03 MV/cm ; rough breakdown 8 MV/cm
ALL CHECKS PASSED
```
